# The one-half limit of linear-optical Bell-state identification for dual-rail photons: a numerical check

```python
"""
Result under test: a fixed linear-optical network with photon counting and no
ancilla photons identifies Bell states of two dual-rail photons without error
with average probability at most 1/2 (equal priors, and photons that share no
entanglement in a further degree of freedom). Two 50:50 splitters reach
1/2 by identifying psi+ and psi- always, phi+ and phi- never.

Symbols
  BELL[m]   2x2 matrix W of the state sum_ij W_ij a_i^dag b_j^dag |vacuum>
  network   4 x n matrix, input rail (a0,a1,b0,b1) -> n output modes,
            creation operators: c_i^dag = sum_k network[i,k] d_k^dag
  u, v      its A-rail and B-rail parts (2 x n each)
  V         overlap Tr(rho_A rho_B) of the two photons' temporal states; both
            rails of a photon come from one emission and share its dephasing
            (polarisation rails, for example, but not time bins from two
            separate excitations)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import expm, null_space

rng = np.random.default_rng(7)
NAMES = ["phi+", "phi-", "psi+", "psi-"]
BELL = np.array([[[1, 0], [0, 1]], [[1, 0], [0, -1]],
                 [[0, 1], [1, 0]], [[0, 1], [-1, 0]]]) / np.sqrt(2)


def pair_probabilities(network):
    """P[m,k,l]: one photon at k and one at l; P[m,k,k]: both at k."""
    u, v = network[:2], network[2:]
    half = u.T @ BELL @ v
    prob = np.abs(half + half.transpose(0, 2, 1)) ** 2
    k = np.arange(network.shape[1])
    prob[:, k, k] /= 2
    return prob


def conclusive(network):
    """Identification probability per Bell state, and the largest number of
    different states identified by patterns that involve one given output."""
    prob = pair_probabilities(network)
    seen = prob > 1e-10
    only = seen & (seen.sum(axis=0) == 1)
    per_state = np.array([np.triu(prob[m] * only[m]).sum() for m in range(4)])
    return per_state, only.any(axis=2).sum(axis=0).max()


def analyser(transmission=0.5, phase=0.0):
    """Outputs c0,c1,d0,d1; the phase error sits on input rail a1."""
    t, r = np.sqrt(transmission), np.sqrt(1 - transmission)
    rails = np.kron(np.array([[t, r], [r, -t]]), np.eye(2)).astype(complex)
    rails[1] *= np.exp(1j * phase)
    return rails


# ---- Pair formula against evolution in the full Fock space --------------
lower = np.diag(np.sqrt([1.0, 2.0]), 1)
ann = []
for mode in range(4):
    op = np.eye(1)
    for site in range(4):
        op = np.kron(op, lower if site == mode else np.eye(3))
    ann.append(op)
vacuum = np.zeros(81)
vacuum[0] = 1.0
ideal = analyser()
random_h = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
random_h = random_h + random_h.conj().T
fock_error = 0.0
for h in (random_h, np.pi / 2 * (np.eye(4) - ideal)):
    network = expm(-1j * h).T
    formula = pair_probabilities(network)
    energy = sum(h[i, j] * ann[i].T @ ann[j]
                 for i in range(4) for j in range(4))
    evolve = expm(-1j * energy)
    for m in range(4):
        start = sum(BELL[m, i, j] * ann[i].T @ ann[2 + j].T @ vacuum
                    for i in range(2) for j in range(2))
        final = evolve @ start
        for k in range(4):
            photons = np.vdot(final, ann[k].T @ ann[k] @ final).real
            expected = np.sum(np.abs(network[:, k]) ** 2) / 2
            assert abs(photons - expected) < 1e-10
            for l in range(k, 4):
                target = ann[k].T @ ann[l].T @ vacuum
                target = target / np.linalg.norm(target)
                direct = abs(np.vdot(target, final)) ** 2
                fock_error = max(fock_error, abs(direct - formula[m, k, l]))
assert np.allclose(network, ideal, atol=1e-12)
assert fock_error < 1e-10

# ---- Ideal analyser ------------------------------------------------------
ideal_prob = pair_probabilities(ideal)
ideal_each, _ = conclusive(ideal)
assert np.allclose(ideal_each, [0, 0, 1, 1])

# ---- Linear relation among the states left after one click --------------
for trial in range(50):
    u = rng.normal(size=2) + 1j * rng.normal(size=2)
    v = rng.normal(size=2) + 1j * rng.normal(size=2)
    left = np.array([np.concatenate([W @ v, W.T @ u]) for W in BELL])
    kernel = null_space(left.T, rcond=1e-10)
    assert kernel.shape[1] == 1
    rank_one = np.outer([-u[1], u[0]], [-v[1], v[0]])
    alpha = np.array([np.sum(W * rank_one) for W in BELL])
    match = abs(np.vdot(kernel[:, 0], alpha)) / np.linalg.norm(alpha)
    assert abs(match - 1) < 1e-9
    for one_sided in (np.array([W @ v for W in BELL]),
                      np.array([W.T @ u for W in BELL])):
        for m in range(4):
            others = np.delete(one_sided, m, axis=0)
            assert np.linalg.matrix_rank(others, tol=1e-10) == 2

# ---- Search over circuits, with up to two vacuum inputs -----------------
priors = np.array([0.4, 0.3, 0.2, 0.1])
n_circuits, useful = 3000, 0
best_equal, best_prior, most_states = 0.0, 0.0, 0
for trial in range(n_circuits):
    n = int(rng.integers(4, 7))
    circuit = np.eye(n, dtype=complex)
    for layer in range(int(rng.integers(2, 7))):
        i, j = rng.choice(n, 2, replace=False)
        phase_factor = 1j ** int(rng.integers(4))
        gate = np.eye(n, dtype=complex)
        gate[i, i] = gate[i, j] = 1 / np.sqrt(2)
        gate[j, i] = phase_factor / np.sqrt(2)
        gate[j, j] = -phase_factor / np.sqrt(2)
        circuit = circuit @ gate
    each, states_per_output = conclusive(circuit[:4])
    useful += each.sum() > 1e-9
    best_equal = max(best_equal, each.mean())
    best_prior = max(best_prior, priors @ each)
    most_states = max(most_states, states_per_output)
assert useful > 50
assert abs(best_equal - 0.5) < 1e-9
assert abs(best_prior - np.sort(priors)[-2:].sum()) < 1e-9
assert most_states == 2

# ---- A network that sometimes identifies each of the four states --------
swapped = ideal[[1, 0, 2, 3]]
split_each, _ = conclusive(np.hstack([ideal, swapped]) / np.sqrt(2))
assert np.allclose(split_each, 0.25)

# ---- Imperfect device: threshold detectors, loss and dark clicks --------
VERDICTS = [[(0, 1), (2, 3)], [(0, 3), (1, 2)]]      # psi+, psi-


def with_overlap(network, V):
    """Give photon B a temporal state that overlaps photon A's by V."""
    return np.vstack([np.kron(network[:2], [[1.0, 0.0]]),
                      np.kron(network[2:], [[np.sqrt(V), np.sqrt(1 - V)]])])


def verdict_table(network, efficiency=1.0, dark=0.0):
    """Rows: Bell state sent; columns: verdict psi+, verdict psi-."""
    prob = pair_probabilities(network)
    n = network.shape[1]
    copies = n // 4
    table = np.zeros((4, 2))
    for k in range(n):
        for l in range(k, n):
            counts = np.bincount([k // copies, l // copies], minlength=4)
            click = 1 - (1 - dark) * (1 - efficiency) ** counts
            for column, pairs in enumerate(VERDICTS):
                for pair in pairs:
                    fired = np.isin(np.arange(4), pair)
                    chance = np.prod(np.where(fired, click, 1 - click))
                    table[:, column] += prob[:, k, l] * chance
    return table


def wrong_average(table):
    return (table[:2].sum() + table[2, 1] + table[3, 0]) / 4


# Rough, round parameters in the regime of silicon T centres in a cavity,
# except that the efficiency is a ceiling: if the cavity shortens a lifetime
# of about 1000 ns to 200 ns, it receives about 0.80 of the decays, and 0.80
# for the whole path then needs lossless collection and detection
wavelength_nm, lifetime_ns = 1330.0, 200.0
dephasing_MHz, detuning_MHz = 1.0, 1.0               # rates / (2 pi)
transmission, phase_error, mode_index = 0.52, 0.10, 2.5
efficiency, dark_rate, window_ns = 0.80, 10.0, 1000.0
level_gap_meV, temperature_K, room_K = 2.0, 2.0, 300.0

decay = 1 / (lifetime_ns * 1e-9)
gamma = 2 * np.pi * dephasing_MHz * 1e6
delta = 2 * np.pi * detuning_MHz * 1e6


def overlap_formula(decay, gamma, delta):
    width = decay + 2 * gamma
    return decay * width / (width ** 2 + delta ** 2)


V = overlap_formula(decay, gamma, delta)
# Trace of the product of the two temporal density matrices, time in 1/decay
g, d = gamma / decay, delta / decay
V_quad = 2 * dblquad(
    lambda s, t: np.exp(-(t + s) - 2 * g * (t - s)) * np.cos(d * (t - s)),
    0, 30, 0, lambda t: t, epsabs=1e-8, epsrel=1e-8)[0]
assert abs(V - V_quad) < 1e-6

table = verdict_table(with_overlap(ideal, V))
wrong_overlap = (1 - V) / 2
assert np.allclose(table[:2], 0, atol=1e-12)
assert np.allclose([table[2, 1], table[3, 0]], wrong_overlap)
assert np.allclose(table[2:].sum(axis=1), 1)

table = verdict_table(analyser(transmission))
wrong_splitter = (2 * transmission - 1) ** 2
assert np.allclose([table[2, 1], table[3, 0]], [wrong_splitter, 0])
assert np.allclose(table[:2], 0, atol=1e-12)

table = verdict_table(analyser(phase=phase_error))
wrong_phase = np.sin(phase_error / 2) ** 2
assert np.allclose([table[2, 1], table[3, 0]], wrong_phase)

verdict_loss = efficiency ** 2 / 2
table = verdict_table(ideal, efficiency)
assert abs(table.sum() / 4 - verdict_loss) < 1e-12
assert wrong_average(table) < 1e-12

dark = -np.expm1(-dark_rate * window_ns * 1e-9)
wrong_dark = dark * efficiency * (3 - 2 * efficiency)
dark_direct = wrong_average(verdict_table(ideal, efficiency, dark))
# the formula is first order in the dark-click probability
assert abs(dark_direct / wrong_dark - 1) < 1e-3

device = verdict_table(with_overlap(analyser(transmission, phase_error), V),
                       efficiency, dark)
device_total = device.sum() / 4
device_wrong = wrong_average(device) / device_total

target_wrong = 0.01
V_needed = 1 - 2 * target_wrong
gamma_needed = decay * (1 / V_needed - 1) / 2        # at zero detuning
assert abs(overlap_formula(decay, gamma_needed, 0) - V_needed) < 1e-12

photon_J = const.h * const.c / (wavelength_nm * 1e-9)
thermal_photons = 1 / np.expm1(photon_J / (const.k * room_K))
upper_level = np.exp(-level_gap_meV * 1e-3 * const.e
                     / (const.k * temperature_K))
late = np.exp(-window_ns / lifetime_ns)
path_nm = phase_error * wavelength_nm / (2 * np.pi * mode_index)

print("IDEAL ANALYSER (probabilities, dimensionless)")
print("state  c0c1   d0d1   c0d1   c1d0   each double count")
for m, name in enumerate(NAMES):
    P = ideal_prob[m]
    print(f"{name}   {P[0,1]:.3f}  {P[2,3]:.3f}  {P[0,3]:.3f}  {P[1,2]:.3f}  "
          + " ".join(f"{x:.3f}" for x in np.diag(P)))
print(f"average success probability: {ideal_each.mean():.4f}")
print(f"largest Fock-space minus formula difference: {fock_error:.1e}")
print("CIRCUIT SEARCH")
print(f"circuits tried: {n_circuits}; with conclusive outcomes: {useful}")
print(f"best success, equal priors: {best_equal:.4f}")
print("priors phi+,phi-,psi+,psi-:", priors)
print(f"best success, these priors: {best_prior:.4f}")
print(f"most states identified through one output: {most_states}")
print("two-analyser network, success per state:", np.round(split_each, 4))
print(f"two-analyser network, average success: {split_each.mean():.4f}")
print("DEVICE INPUTS (rough, round)")
print(f"wavelength: {wavelength_nm:.0f} nm; lifetime: {lifetime_ns:.0f} ns")
print(f"pure dephasing rate/(2 pi): {dephasing_MHz:.1f} MHz per emitter")
print(f"detuning/(2 pi): {detuning_MHz:.1f} MHz")
print(f"splitter transmission: {transmission:.2f}")
print(f"rail phase error: {phase_error:.2f} rad; mode index: {mode_index}")
print(f"efficiency per photon: {efficiency:.2f}")
print(f"dark rate: {dark_rate:.0f} 1/s; time window: {window_ns:.0f} ns")
print(f"upper level gap: {level_gap_meV:.1f} meV at {temperature_K:.1f} K")
print("DEVICE RESULTS")
print(f"photon energy: {photon_J / const.e:.4f} eV")
print(f"decay rate: {decay:.3e} 1/s")
print(f"emission linewidth (FWHM): "
      f"{(decay + 2 * gamma) / (2 * np.pi) / 1e6:.3f} MHz")
print(f"photon overlap V: {V:.4f} (quadrature {V_quad:.4f})")
print(f"wrong-label fraction from overlap: {wrong_overlap:.4f}")
print(f"wrong-label fraction of psi+ from splitters: {wrong_splitter:.5f}")
print(f"wrong-label fraction from rail phase: {wrong_phase:.5f}")
print(f"path error giving that phase: {path_nm:.2f} nm")
print(f"verdict probability with loss only: {verdict_loss:.4f}")
print(f"dark-click probability per detector: {dark:.2e}")
print(f"false-verdict probability from dark clicks: {wrong_dark:.2e} "
      f"(direct {dark_direct:.2e})")
print(f"fraction of photons after the window: {late:.5f}")
print(f"Boltzmann factor of upper level: {upper_level:.2e}")
print(f"thermal photons per mode at {room_K:.0f} K: {thermal_photons:.1e}")
print(f"all simulated faults: verdict probability {device_total:.4f}")
print(f"all simulated faults: wrong fraction of verdicts {device_wrong:.4f}")
print(f"no detuning, wrong fraction {target_wrong:.2f}: V = {V_needed:.2f}, "
      f"dephasing/(2 pi) = {gamma_needed / (2 * np.pi) / 1e3:.2f} kHz")
print("OK")
```

It prints:

```
IDEAL ANALYSER (probabilities, dimensionless)
state  c0c1   d0d1   c0d1   c1d0   each double count
phi+   0.000  0.000  0.000  0.000  0.250 0.250 0.250 0.250
phi-   0.000  0.000  0.000  0.000  0.250 0.250 0.250 0.250
psi+   0.500  0.500  0.000  0.000  0.000 0.000 0.000 0.000
psi-   0.000  0.000  0.500  0.500  0.000 0.000 0.000 0.000
average success probability: 0.5000
largest Fock-space minus formula difference: 6.1e-16
CIRCUIT SEARCH
circuits tried: 3000; with conclusive outcomes: 102
best success, equal priors: 0.5000
priors phi+,phi-,psi+,psi-: [0.4 0.3 0.2 0.1]
best success, these priors: 0.7000
most states identified through one output: 2
two-analyser network, success per state: [0.25 0.25 0.25 0.25]
two-analyser network, average success: 0.2500
DEVICE INPUTS (rough, round)
wavelength: 1330 nm; lifetime: 200 ns
pure dephasing rate/(2 pi): 1.0 MHz per emitter
detuning/(2 pi): 1.0 MHz
splitter transmission: 0.52
rail phase error: 0.10 rad; mode index: 2.5
efficiency per photon: 0.80
dark rate: 10 1/s; time window: 1000 ns
upper level gap: 2.0 meV at 2.0 K
DEVICE RESULTS
photon energy: 0.9322 eV
decay rate: 5.000e+06 1/s
emission linewidth (FWHM): 2.796 MHz
photon overlap V: 0.2523 (quadrature 0.2523)
wrong-label fraction from overlap: 0.3738
wrong-label fraction of psi+ from splitters: 0.00160
wrong-label fraction from rail phase: 0.00250
path error giving that phase: 8.47 nm
verdict probability with loss only: 0.3200
dark-click probability per detector: 1.00e-05
false-verdict probability from dark clicks: 1.12e-05 (direct 1.12e-05)
fraction of photons after the window: 0.00674
Boltzmann factor of upper level: 9.12e-06
thermal photons per mode at 300 K: 2.2e-16
all simulated faults: verdict probability 0.3200
all simulated faults: wrong fraction of verdicts 0.3747
no detuning, wrong fraction 0.01: V = 0.98, dephasing/(2 pi) = 8.12 kHz
OK
```
